# Exchange lowering of the conduction minimum in heavily doped GaN

## The problem

Gallium nitride is doped to an electron density $n=10^{19}\ \mathrm{cm^{-3}}$. The electrons occupy one isotropic conduction valley with its minimum at $\mathbf k=0$. Take the temperature as zero, both spins equally populated, and the donor charge smeared into a uniform background. Two electrons at distance $r$ interact through

$$v(r)=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r r},\qquad \varepsilon_r=8.9 .$$

The permittivity $\varepsilon_r$ is the static one of the undoped crystal, so the electrons themselves do not screen. By how much does Hartree-Fock exchange shift the conduction minimum?

Energies are measured from the conduction minimum of the undoped crystal; a negative shift is a lowering.

## A tempting solution

The Fourier transform of the interaction is $v_q=A/q^2$, with $A=e^2/(\varepsilon_0\varepsilon_r)$. The electron at $\mathbf k=0$ exchanges with every electron in the Fermi sea. Each occupied wave vector holds two electrons, so the sum over the sea carries a factor 2:

$$\Sigma_{\text{wrong}}(0)=-2\int_{k'<k_F}\frac{d^3k'}{(2\pi)^3}\,\frac{A}{k'^2}
=-\frac{2A}{8\pi^3}\,4\pi k_F=-\frac{A k_F}{\pi^2}.$$

Since $A=4\pi C$ with $C=e^2/(4\pi\varepsilon_0\varepsilon_r)$, this is $-2C\,(2k_F/\pi)$. With $k_F=(3\pi^2n)^{1/3}$ one has $C=0.1618$ eV nm and $2k_F/\pi=0.4243\ \mathrm{nm^{-1}}$, and the lowering comes out as $2\times0.1618\times0.4243$ eV, about 137 meV.

The units are right, the sign is right, and so is the growth with density. The number is wrong.

## Where the fault lies

The factor 2 belongs in the density, but not in the exchange sum. To see this, start from the Hartree-Fock energy of an occupied spin orbital $a$:

$$\epsilon_a=t_a+\sum_b\left[\langle ab|v|ab\rangle-\langle ab|v|ba\rangle\right],$$

where $t_a$ is the kinetic energy and $b$ runs over all occupied spin orbitals. In the second term the orbitals are swapped:

$$\langle ab|v|ba\rangle=\int\!\!\int \phi_a^*(1)\phi_b^*(2)\,v(r_{12})\,\phi_b(1)\phi_a(2).$$

Each coordinate includes spin. The spin sum for particle 1 contains the product of the spin functions of $a$ and $b$, which vanishes if the spins are opposite. Exchange therefore connects equal spins only.

Two electrons of opposite spin in the same orbital make the error visible. Let $J$ be their Coulomb repulsion. The direct sum gives each of them $2J$, one $J$ from the partner and one from itself. The equal-spin exchange term is $-J$ and removes the self-interaction, leaving the correct repulsion $J$. If exchange acted with both spins, it would give $-2J$, and the electron would not feel its partner at all.

## The right solution

**The exchange sum.** Use plane waves $e^{i\mathbf k\cdot\mathbf r}/\sqrt V$ in a volume $V$. The lattice-periodic parts of the conduction states are taken as equal for all occupied $\mathbf k$, an assumption sized below. For equal spins,

$$\langle ab|v|ba\rangle=\frac1{V^2}\int\!\!\int e^{-i(\mathbf k-\mathbf k')\cdot(\mathbf r_1-\mathbf r_2)}v(r_{12})\,d^3r_1d^3r_2=\frac{v_{|\mathbf k-\mathbf k'|}}{V},$$

because the integral over the centre position gives $V$. The transform $v_q$ follows by giving the interaction a factor $e^{-\lambda r}$ and letting $\lambda\to0$:

$$v_q=C\,\frac{4\pi}{q}\int_0^\infty e^{-\lambda r}\sin(qr)\,dr=\frac{4\pi C}{q^2+\lambda^2}\to\frac{A}{q^2}.$$

The direct term contains only $q=0$, the mean electron charge, and cancels against the uniform background. With $\sum_{\mathbf k'}\to V\int d^3k'/(2\pi)^3$ the exchange self-energy is

$$\Sigma(\mathbf k)=-\int_{k'<k_F}\frac{d^3k'}{(2\pi)^3}\,\frac{A}{|\mathbf k-\mathbf k'|^2}.\tag{1}$$

**The Fermi wave number.** Both spins count here:

$$n=2\,\frac{1}{8\pi^3}\,\frac{4\pi k_F^3}{3}=\frac{k_F^3}{3\pi^2}\quad\Rightarrow\quad k_F=(3\pi^2n)^{1/3}.$$

**The minimum.** At $\mathbf k=0$ the volume element $4\pi k'^2dk'$ cancels the Coulomb denominator:

$$\Sigma(0)=-\frac{A}{8\pi^3}\,4\pi\int_0^{k_F}dk'=-\frac{Ak_F}{2\pi^2}=-\frac{e^2k_F}{2\pi^2\varepsilon_0\varepsilon_r}.\tag{2}$$

Each equal interval of $k'$ contributes equally. The effective mass does not appear, since at zero temperature the density alone fixes the isotropic Fermi sphere. The shift scales as $n^{1/3}/\varepsilon_r$.

**Numbers.** The density is $10^{25}\ \mathrm{m^{-3}}=0.01\ \mathrm{nm^{-3}}$, so

$$k_F=(3\pi^2\times0.01)^{1/3}\ \mathrm{nm^{-1}}=0.6665\ \mathrm{nm^{-1}},\qquad C=\frac{1.4400}{8.9}\ \mathrm{eV\,nm}=0.1618\ \mathrm{eV\,nm}.$$

Writing (2) as $-C(2k_F/\pi)$ gives

$$\Sigma(0)=-0.1618\times0.4243\ \mathrm{eV}=-68.65\ \mathrm{meV},$$

or $-1.100\times10^{-20}$ J. The answer is a lowering of about 69 meV.

The integral can be checked by summing $A/k'^2$ over the discrete plane waves of a periodic cube, with the undefined term $k'=0$ left out. That omission causes an error proportional to $1/L$ for side $L$, which cancels in $2\Sigma_{2L}-\Sigma_L$. With $L=2\pi\times40/k_F$ the result is $-68.66$ meV; neighbouring box sizes scatter by a few hundredths of a meV, because the number of plane waves inside the Fermi sphere changes in steps.

## Is the minimum still at $k=0$?

Equation (2) gives the shift of one state. To know that this state remains the lowest, and what happens at the Fermi surface, (1) is needed for all $k$. Let $\mu$ be the cosine of the angle between $\mathbf k$ and $\mathbf k'$. The angular integral is

$$\int_{-1}^{1}\frac{d\mu}{k^2+k'^2-2kk'\mu}=\frac1{2kk'}\ln\frac{(k+k')^2}{(k-k')^2}=\frac1{kk'}\ln\left|\frac{k+k'}{k-k'}\right|.$$

The azimuth gives $2\pi$. With $x=k/k_F$ and $y=k'/k_F$,

$$\Sigma(k)=-\frac{Ak_F}{4\pi^2x}\int_0^1y\,\ln\left|\frac{x+y}{x-y}\right|dy.$$

Integrate by parts, taking $(y^2-x^2)/2$ as the antiderivative of $y$, so that the boundary term stays finite at $y=x$. The logarithm has the derivative $2x/(x^2-y^2)$, and the remaining integrand is just $x$:

$$\int_0^1y\,\ln\left|\frac{x+y}{x-y}\right|dy=\frac{1-x^2}{2}\ln\left|\frac{1+x}{1-x}\right|+x .$$

Therefore

$$\Sigma(k)=\Sigma(0)F(x),\qquad F(x)=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right|.\tag{3}$$

For $x<1$, insert $\ln[(1+x)/(1-x)]=2(x+x^3/3+x^5/5+\dots)$ and collect powers:

$$F(x)=1-\sum_{m=1}^{\infty}\frac{x^{2m}}{4m^2-1}.$$

Every term lowers $F$ as $x$ grows, from $F(0)=1$ through $F(1/2)=0.912$ to $F(1)=1/2$. For $x>1$ the second term of (3) is negative, so $F<1/2$. The exchange lowering is thus greatest at $k=0$, the kinetic energy is least there, and the minimum stays in place.

At the Fermi surface the shift is half as large, $-34.3$ meV. With a rough mass of $0.2\,m_0$ the kinetic Fermi energy is

$$E_F=\frac{\hbar^2k_F^2}{2m}=84.6\ \mathrm{meV}.$$

In Hartree-Fock theory exchange therefore widens the occupied part of the band to $84.6+34.3\approx119$ meV. This widening should not be read into a measured optical spectrum: screening by the carriers removes most of it, as the next section shows. Optical energies also contain the upward shift of the absorption onset from band filling and the shift of the valence band.

## What carrier screening does

The bare interaction overstates exchange between distant electrons. A first estimate replaces $A/q^2$ by the static Thomas-Fermi form $A/(q^2+\kappa^2)$, with $\kappa^2=A\,dn/dE_F$. Since $n\propto E_F^{3/2}$,

$$\kappa^2=A\,\frac{3n}{2E_F}=\frac{Amk_F}{\pi^2\hbar^2}=\frac{4k_F}{\pi a^*},\qquad a^*=\frac{4\pi\varepsilon_0\varepsilon_r\hbar^2}{me^2}.$$

Here $a^*=2.355$ nm, so $\kappa=0.600\ \mathrm{nm^{-1}}$ and $\kappa/k_F=0.901$. The exchange integral becomes

$$\Sigma_{\rm sx}(0)=-\frac{A}{2\pi^2}\int_0^{k_F}\frac{k'^2\,dk'}{k'^2+\kappa^2}=-\frac{A}{2\pi^2}\left[k_F-\kappa\arctan\frac{k_F}{\kappa}\right].$$

This is 0.246 times the bare value, or $-16.9$ meV.

It would be a second error to call this the screened shift. Carriers that screen also move away from the electron in question, and the charge deficit around it attracts it. In the static approximation this Coulomb-hole energy is half the induced potential at the electron:

$$\Sigma_{\rm h}=\frac12\int\frac{d^3q}{(2\pi)^3}\left[\frac{A}{q^2+\kappa^2}-\frac{A}{q^2}\right]=-\frac{A\kappa^2}{4\pi^2}\int_0^\infty\frac{dq}{q^2+\kappa^2}=-\frac{A\kappa}{8\pi},$$

which is $-48.6$ meV. The two parts add up to $-65.4$ meV, close to the bare result. The reason appears when they are combined:

$$\Sigma_{\rm sx}(0)+\Sigma_{\rm h}=\Sigma(0)+\frac{A\kappa}{2\pi^2}\left[\arctan\frac{k_F}{\kappa}-\frac{\pi}{4}\right].$$

The bracket vanishes at $\kappa=k_F$, and the present density and mass happen to lie near that point. For $\kappa\ll k_F$ the total is a smaller lowering than bare exchange, and for $\kappa>k_F$ a larger one. The agreement is therefore an accident of the static Thomas-Fermi form and no support for unscreened exchange.

That form makes the hole term too large. It lets the carriers respond instantaneously, and it overstates their screening at short distances. If the static form is replaced by the random-phase response, which depends on frequency and wave number, a one-shot $GW$ calculation with free-electron states of mass $0.2\,m_0$, with the self-energy evaluated at the free-electron energies, gives a shift of about $-42$ meV at $k=0$ and $-40$ meV at $k_F$. The lowering of the minimum is thus more than a third smaller than bare exchange. The two shifts are nearly equal, so the occupied width is about 87 meV (86 meV if the energy dependence of the self-energy is included), close to the kinetic value of 84.6 meV and far from the 119 meV of Hartree-Fock theory.

## Other effects left out

**Donors.** Real donors are separate charges. Let each attract an electron with the potential $-A/(q^2+\kappa^2)$, at random positions. The mean potential is cancelled by the electrons, and the cross terms between different donors average to zero. Second-order perturbation theory for the state at $k=0$ then gives

$$\delta_D=-n\int\frac{d^3q}{(2\pi)^3}\left(\frac{A}{q^2+\kappa^2}\right)^2\frac{2m}{\hbar^2q^2}
=-\frac{nA^2}{2\pi^2}\,\frac{2m}{\hbar^2}\int_0^\infty\frac{dq}{(q^2+\kappa^2)^2}.$$

The last integral is $\pi/(4\kappa^3)$, so

$$\delta_D=-\frac{nA^2}{8\pi\kappa^3}\,\frac{2m}{\hbar^2}=-\frac{4\pi nC}{a^*\kappa^3}\approx-40\ \mathrm{meV},$$

where $A=4\pi C$ and $\hbar^2/m=Ca^*$ were used. This is the second-order term only, not an estimate of the whole donor effect. With $\kappa a^*=1.41$ the screened donor is close to binding an electron, which it would do for $\kappa a^*$ below about 1.19, so higher orders are not small. The number shows that the donors cannot be neglected, but not how large their effect is.

**Temperature.** At finite temperature $k_F$ in (2) is replaced by $\int_0^\infty f(k)\,dk$, with $f$ the Fermi function at the same density. Heating moves carriers outward in $k$, where the weight $1/k^2$ in (1) is smaller. With free-electron occupations the bare shift falls to $-62.1$ meV at 300 K and $-55.3$ meV at 450 K. The reduction is sizeable because $k_BT$, 25.9 and 38.8 meV, is not small against $E_F$.

**Lattice response.** The static permittivity assumes that the ions follow the electrons. The Fermi energy is 0.92 of a rough longitudinal optical phonon energy of 92 meV, so this is not well satisfied. If the ions did not follow at all, a high-frequency permittivity between about 5 and 6 would apply. With 5.35 as a trial value, (2) would give $-68.65\times8.9/5.35=-114.2$ meV. These two limits do not bracket the exchange with moving ions. Exchange between $k=0$ and an occupied state at energy $E'$ probes the lattice at the frequency $E'/\hbar$. For a single undamped optical mode of energy $\hbar\omega_{\rm LO}$ and a high-frequency permittivity $\varepsilon_\infty$, $1/\varepsilon_r$ is then replaced by

$$\frac1{\varepsilon(E')}=\frac1{\varepsilon_\infty}-\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_r}\right)\frac1{1-(E'/\hbar\omega_{\rm LO})^2}.$$

Since equal intervals of $k'$ contribute equally, this factor is averaged over $k'$ from 0 to $k_F$ with $E'=E_Fk'^2/k_F^2$. With the values above the shift becomes about $-50$ meV, a smaller lowering than in the static case. The number is only indicative, because $E_F$ lies just below the phonon energy: a phonon energy of 85 meV would give about $-19$ meV, and at 92 meV masses of $0.19$ and $0.22\,m_0$ would give about $-40$ and $-57$ meV.

**Band shape.** For an ellipsoidal Fermi surface, $k_F$ in (2) becomes the average of the Fermi radius over directions. At fixed density the average of its cube is fixed, so the average radius can only decrease. For a mass ratio of 1.1 the lowering shrinks by 0.014 meV, which is negligible.

**Valence admixture.** Away from $k=0$ the conduction states acquire some valence character, which weakens their exchange with the state at the minimum. In a two-band model with gap $E_g$ and coupling $s$, a state at energy $E$ above the conduction edge obeys $s^2=E(E_g+E)$. The ratio of its valence to its conduction weight is $s^2/(E_g+E)^2=E/(E_g+E)$, so the valence weight is $E/(E_g+2E)$. At $E_F$, with a rough gap of 3.4 eV, this is 2.4%. The weight grows with energy, so in this model the loss of exchange is at most 1.6 meV.

## The result beside a real device

A density of $10^{19}\ \mathrm{cm^{-3}}$ is realistic for heavily doped n-type GaN contact layers in power and radio-frequency transistors. The result does not apply to the channel of a GaN high-electron-mobility transistor, where the electrons form a thin sheet and the exchange integral is two-dimensional. Static permittivities used for GaN lie roughly between 9 and 10, so 8.9 is at the low end; a value of 10 would reduce the bare shift to about 61 meV. Three of the effects left out are comparable with the result itself. Dynamic screening by the carriers reduces the lowering of the minimum to about 42 meV in the random-phase estimate above. The separate donor charges add a shift whose second-order part alone is 40 meV and whose full size is not determined here. The rigid use of the static permittivity also matters: fixed ions would make the exchange lowering about 46 meV larger, while the single-mode estimate with moving ions makes it about 19 meV smaller. These lattice figures refer to unscreened exchange and must not be added to the carrier-screening correction: with the single mode and the random-phase response treated together, the lowering relative to the undoped edge is about 39 meV, close to the 42 meV found with a rigid permittivity. The 69 meV is therefore the bare exchange part of the shift under the stated conditions, and should not be entered in a device model as the whole narrowing of the gap.

## Table of computed values

```
electron density: 1.0e+19 cm^-3
static permittivity: 8.9 (relative)
Fermi wave number kF: 0.6665 nm^-1
e^2/(4 pi eps0): 1.4400 eV nm
e^2/(4 pi eps0 eps_r): 0.1618 eV nm
2 kF/pi: 0.4243 nm^-1
exchange shift at k=0: -68.65 meV
exchange shift at k=0: -1.100e-20 J
box sum, extrapolated: -68.66 meV
exchange shift at k=kF: -34.33 meV
F at k=kF/2: 0.9120
rough electron mass: 0.20 m0
Fermi energy (kinetic): 84.6 meV
effective Bohr radius: 2.355 nm
screening wave number kappa: 0.6003 nm^-1
kappa/kF: 0.901
screened-exchange factor: 0.246
screened exchange at k=0: -16.9 meV
Coulomb-hole shift: -48.6 meV
screened exchange plus hole: -65.4 meV
ionised-donor shift, rough: -39.9 meV
kB T at 300 K: 25.9 meV
bare exchange at k=0, 300 K: -62.1 meV
kB T at 450 K: 38.8 meV
bare exchange at k=0, 450 K: -55.3 meV
rough LO-phonon energy: 92 meV
Fermi energy/LO-phonon energy: 0.92
rough high-frequency permittivity: 5.35 (relative)
bare exchange with that permittivity: -114.2 meV
rough mass anisotropy ratio: 1.1
change from mass anisotropy: 0.014 meV
rough band gap: 3.4 eV
valence weight at Fermi energy: 2.37 %
upper size of exchange lost by admixture: 1.6 meV
```
